# Recursive Green Functions for Barrier Transmission: Choosing Broadening and Grid Spacing: a numerical check

```python
"""
Result under test: for a 1D barrier on a grid, the recursive Green function
transmission T = Gamma_L Gamma_R |G_0N|^2 equals direct wave matching, and the
current is the same through every bond (unless an imaginary energy is added).
Symbols (atomic units inside, eV and nm at input and output):
  t = 1/(2 m a^2) hopping, a grid spacing, sigma = -t exp(i theta) lead
  self-energy, gamma = -2 Im sigma, psi = scattering state with unit incident
  flux, phi = barrier above the injecting Fermi level (zero of energy).
"""
from types import SimpleNamespace
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit

mp.mp.dps = 60
PC = const.physical_constants
HA = PC["Hartree energy in eV"][0]
NM = PC["Bohr radius"][0] * 1e9
KB = const.k / const.e / HA                      # hartree per kelvin
A_CM2 = PC["atomic unit of current"][0] / PC["Bohr radius"][0]**2 / 1e4

PHI, LENGTH, FIELD = 4.0, 10.0, 0.5              # eV, nm, V/nm
DEPTH, MASS, LEAD_MASS = 7.0, 0.5, 1.0           # eV, electron masses
EPS_OPT, TEMP, STEP = 2.0, 378.0, 0.005          # -, K, nm


def stack(phi=PHI, length=LENGTH, field=FIELD, step=STEP, mass=MASS, eps=None):
    """Grid Hamiltonian of lead / tilted barrier / lead; eps adds image terms."""
    n = round(length / step)
    a = length / n / NM
    x = np.arange(n + 1) * a
    force = field * NM / HA
    bottom = -DEPTH / HA - force * x
    barrier = phi / HA - force * x
    if eps is not None:
        inner = x[1:-1]
        barrier[1:-1] -= (1 / inner + 1 / (x[-1] - inner)) / (4 * eps)
        barrier = np.maximum(barrier, bottom)
        barrier[0], barrier[-1] = bottom[0], bottom[-1]
    site = barrier.copy()
    for end in (0, -1):
        site[end] = (barrier[end] + bottom[end]) / 2
    t, t_lead = 1 / (2 * mass * a**2), 1 / (2 * LEAD_MASS * a**2)
    diag = site + 2 * t
    for end in (0, -1):
        diag[end] = site[end] + t + t_lead
    return SimpleNamespace(diag=diag, t=t, t_lead=t_lead, v_left=bottom[0],
                           v_right=bottom[-1], x=x, barrier=barrier,
                           phi=phi / HA, force=force, mass=mass)


def self_energy(z, v, t):
    theta = 2 * np.arcsin(np.sqrt((z - v + 0j) / (4 * t)))
    return -t * np.exp(1j * theta)


def transmission(energy, s, lift=0.0):
    """Left-to-right recursion; lift raises the barrier (array allowed)."""
    sl = self_energy(energy, s.v_left, s.t_lead)
    sr = self_energy(energy, s.v_right, s.t_lead)
    g = 1 / (energy - s.diag[0] - lift / 2 - sl)
    corner = g
    for d in s.diag[1:-1]:
        g = 1 / (energy - d - lift - s.t**2 * g)
        corner = -s.t * corner * g
    g = 1 / (energy - s.diag[-1] - lift / 2 - sr - s.t**2 * g)
    corner = -s.t * corner * g
    return 4 * sl.imag * sr.imag * np.abs(corner)**2


def scattering_state(energy, s, eta=0.0):
    """Right-to-left recursion, then the state and two forms of its current."""
    z = energy + 1j * eta
    sl = self_energy(energy, s.v_left, s.t_lead)
    sr = self_energy(energy, s.v_right, s.t_lead)
    n = len(s.diag) - 1
    g = np.zeros(n + 1, complex)
    g[n] = 1 / (z - s.diag[n] - sr)
    for j in range(n - 1, 0, -1):
        g[j] = 1 / (z - s.diag[j] - s.t**2 * g[j + 1])
    g[0] = 1 / (z - s.diag[0] - sl - s.t**2 * g[1])
    gamma_l, gamma_r = -2 * sl.imag, -2 * sr.imag
    psi = np.zeros(n + 1, complex)
    psi[0] = np.sqrt(gamma_l) * g[0]
    for j in range(1, n + 1):
        psi[j] = -s.t * g[j] * psi[j - 1]
    stable = -2 * s.t**2 * g[1:].imag * np.abs(psi[:-1])**2
    plain = 2 * s.t * (np.conj(psi[:-1]) * psi[1:]).imag
    return SimpleNamespace(psi=psi, stable=stable, plain=plain,
                           R=abs(1j * gamma_l * g[0] - 1)**2,
                           T=gamma_r * abs(psi[n])**2, gamma_l=gamma_l)


def lattice_matching(energy, s):
    """March back from the outgoing wave in 60-digit arithmetic."""
    e, t, tl = mp.mpf(float(energy)), mp.mpf(float(s.t)), mp.mpf(float(s.t_lead))
    angle = [2 * mp.asin(mp.sqrt((e - mp.mpf(float(v))) / (4 * tl)))
             for v in (s.v_left, s.v_right)]
    right, here = mp.expj(angle[1]), mp.mpc(1)
    last = len(s.diag) - 1
    currents = []
    for j in range(last, -1, -1):
        t_right = tl if j == last else t
        t_left = tl if j == 0 else t
        left = -((e - mp.mpf(float(s.diag[j]))) * here + t_right * right) / t_left
        currents.append(2 * t_left * mp.im(mp.conj(left) * here))
        right, here = here, left
    wave = mp.expj(angle[0])
    incoming = (here - right * wave) / (1 / wave - wave)
    flux = 2 * tl * mp.sin(angle[0]) * abs(incoming)**2
    return (float(2 * tl * mp.sin(angle[1]) / flux),
            np.array([float(c / flux) for c in currents]))


def continuum_matching(energy, s):
    """Match psi and psi'/m to Airy functions at both interfaces."""
    e, f, m = mp.mpf(float(energy)), mp.mpf(float(s.force)), mp.mpf(s.mass)
    k_l = mp.sqrt(2 * LEAD_MASS * (e - mp.mpf(float(s.v_left))))
    k_r = mp.sqrt(2 * LEAD_MASS * (e - mp.mpf(float(s.v_right))))
    scale = mp.cbrt(2 * m * f)

    def basis(x):
        xi = scale * ((mp.mpf(float(s.phi)) - e) / f - mp.mpf(float(x)))
        return mp.matrix([[mp.airyai(xi), mp.airybi(xi)],
                          [-scale * mp.airyai(xi, derivative=1) / m,
                           -scale * mp.airybi(xi, derivative=1) / m]])
    coeff = mp.lu_solve(basis(s.x[-1]), mp.matrix([1, 1j * k_r / LEAD_MASS]))
    start = basis(0.0) * coeff
    incoming = (start[0] + start[1] * LEAD_MASS / (1j * k_l)) / 2
    return float(k_r / (k_l * abs(incoming)**2))


def current_density(energies, trans, kt, mu_l, mu_r):
    supply = kt * (np.logaddexp(0, (mu_l - energies) / kt)
                   - np.logaddexp(0, (mu_r - energies) / kt))
    return LEAD_MASS / (2 * np.pi**2) * simpson(trans * supply, x=energies)


# Lead self-energy against diagonalization of a long finite chain
levels, vectors = eigh_tridiagonal(np.full(800, 2.0), np.full(799, -1.0))
for z in (0.7 + 0.05j, -0.5 + 0j):
    assert abs(np.sum(vectors[0]**2 / (z - levels)) - self_energy(z, 0, 1)) < 1e-9

# Thin barrier: recursion against dense inversion, and R + T = 1
thin = stack(length=1.0, step=0.02)
size = len(thin.diag)
for energy in (0.0, 5.0 / HA):
    dense = np.diag(energy - thin.diag).astype(complex)
    dense += thin.t * (np.eye(size, k=1) + np.eye(size, k=-1))
    sig_l = self_energy(energy, thin.v_left, thin.t_lead)
    sig_r = self_energy(energy, thin.v_right, thin.t_lead)
    dense[0, 0] -= sig_l
    dense[-1, -1] -= sig_r
    green = np.linalg.inv(dense)
    t_dense = 4 * sig_l.imag * sig_r.imag * abs(green[0, -1])**2
    state = scattering_state(energy, thin)
    assert abs(transmission(energy, thin) / t_dense - 1) < 1e-8
    assert np.allclose(state.psi, np.sqrt(-2 * sig_l.imag) * green[:, 0],
                       rtol=1e-8, atol=1e-12)
    assert abs(state.R + state.T - 1) < 1e-11
    assert np.max(np.abs(state.plain / t_dense - 1)) < 1e-6
    eta = 0.01 / HA
    lossy = scattering_state(energy, thin, eta)
    loss = 2 * eta * np.sum(np.abs(lossy.psi)**2)
    assert loss > 1e-6 and abs(1 - lossy.R - lossy.T - loss) < 1e-11
thin_state = scattering_state(0.0, thin)
over_state = scattering_state(5.0 / HA, thin)

# Thick barrier: both kinds of wave matching, and current along the barrier
main = stack()
t_main = float(transmission(0.0, main))
t_lattice, mp_currents = lattice_matching(0.0, main)
t_exact = continuum_matching(0.0, main)
deep = scattering_state(0.0, main)
assert abs(t_main / t_lattice - 1) < 1e-8
assert np.max(np.abs(mp_currents / t_lattice - 1)) < 1e-12
spread = np.max(np.abs(deep.stable / t_main - 1))
plain_error = np.max(np.abs(deep.plain / t_main - 1))
assert spread < 1e-8 and plain_error > 1e3
steps = (0.02, 0.01, 0.005)
errors = [float(transmission(0.0, stack(step=h))) / t_exact - 1 for h in steps]
assert abs(errors[0] / errors[1] - 4) < 0.4
assert abs(errors[1] / errors[2] - 4) < 0.2
eta_deep = 1e-6 / HA
absorbing = scattering_state(0.0, main, eta_deep)
absorbed = 2 * eta_deep * np.sum(np.abs(absorbing.psi[1:-1])**2)
assert abs((absorbing.stable[0] - absorbing.stable[-1]) / absorbed - 1) < 1e-8

# Current formula against the sum over k states, with a smooth trial T(E)
k = np.linspace(0, 1.5, 801)
kx, kp = np.meshgrid(k, k, indexing="ij")
occupied = expit((0.25 - (kx**2 + kp**2) / 2) / 0.02)
trial = (kx**2 / 2) / (kx**2 / 2 + 1)
k_sum = 2 / (2 * np.pi)**3 * simpson(
    simpson(2 * np.pi * kp * kx * trial * occupied, x=k, axis=1), x=k)
e_trial = np.linspace(0, 1.125, 2001)
formula = current_density(e_trial, e_trial / (e_trial + 1), 0.02, 0.25, -50.0)
assert abs(k_sum / formula - 1) < 1e-5

# Tunnelling current density, cold and at the temperature of use
energies = np.linspace(-1.5, 3.0, 451) / HA
mu_right = -FIELD * LENGTH / HA
kt = KB * TEMP
trans = transmission(energies, main)
j_cold = A_CM2 * current_density(energies[:151], trans[:151], KB, 0.0, mu_right)
j_hot = A_CM2 * current_density(energies, trans, kt, 0.0, mu_right)
image = stack(eps=EPS_OPT)
trans_image = transmission(energies, image)
j_image = A_CM2 * current_density(energies, trans_image, kt, 0.0, mu_right)
for curve in (trans, trans_image):
    weight = curve * np.logaddexp(0, -energies / kt)
    assert max(weight[0], weight[-1]) < 1e-4 * weight.max()
assert j_hot > j_cold
t_image = float(transmission(0.0, image))
t_image_fine = float(transmission(0.0, stack(step=STEP / 2, eps=EPS_OPT)))
assert abs(t_image / t_image_fine - 1) < 0.1
lowering = PHI - image.barrier.max() * HA

# Transverse motion raises the barrier when its mass is below the lead mass
coarse = stack(step=0.02)
ex = np.linspace(-1.5, 3.0, 225) / HA
ep = np.linspace(0.0, 0.6, 61) / HA
grid_x, grid_p = np.meshgrid(ex, ep, indexing="ij")
filled = expit(-(grid_x + grid_p) / kt) - expit((mu_right - grid_x - grid_p) / kt)
t_plain = transmission(ex, coarse)
t_coupled = transmission(grid_x, coarse, grid_p * (LEAD_MASS / MASS - 1))
sum_plain = simpson(simpson(filled * t_plain[:, None], x=ep, axis=1), x=ex)
sum_coupled = simpson(simpson(filled * t_coupled, x=ep, axis=1), x=ex)
check = current_density(ex, t_plain, kt, 0.0, mu_right)
assert abs(sum_plain * LEAD_MASS / (2 * np.pi**2) / check - 1) < 0.01

# Other neglected effects
t_light = float(transmission(0.0, stack(mass=0.4)))
t_use = float(transmission(0.0, stack(field=0.1)))
trap_x = 3.0
leg_in = float(transmission(0.0, stack(length=trap_x)))
leg_out = float(transmission(0.0, stack(phi=PHI - FIELD * trap_x,
                                        length=LENGTH - trap_x)))
assert min(leg_in, leg_out) > 1e6 * t_main
per_year = const.Julian_year / const.e

print(f"barrier height {PHI:.1f} eV, thickness {LENGTH:.1f} nm")
print(f"field {FIELD * 10:.1f} MV/cm, bias {FIELD * LENGTH:.1f} V")
print(f"masses: barrier {MASS}, lead {LEAD_MASS} electron masses")
print(f"lead Fermi energy {DEPTH:.1f} eV, temperature {TEMP:.0f} K")
print(f"optical permittivity {EPS_OPT:.1f}, grid spacing {STEP} nm")
print(f"grid hopping: barrier {main.t * HA:.1f}, lead {main.t_lead * HA:.1f} eV")
print(f"gamma of injecting lead {deep.gamma_l * HA:.2f} eV")
print("-- 1 nm barrier, grid 0.02 nm, same height and field")
print(f"at Fermi level: T = {thin_state.T:.5e}, 1-R = {1 - thin_state.R:.5e}")
print(f"5 eV above it:  T = {over_state.T:.6f}, R = {over_state.R:.6f}")
print("-- 10 nm barrier at the Fermi level")
print(f"T recursive Green function  {t_main:.6e}")
print(f"T wave matching on grid     {t_lattice:.6e}")
print(f"T wave matching, continuum  {t_exact:.6e}")
print(f"relative difference, recursion vs grid {abs(t_main/t_lattice-1):.1e}")
for h, err in zip(steps, errors):
    print(f"grid {h:.3f} nm: relative error vs continuum {err:+.5f}")
print(f"error ratios {errors[0]/errors[1]:.3f}, {errors[1]/errors[2]:.3f}")
print("x (nm), density/incident, stable current, plain current")
for j in (0, 400, 1000, 1600, 1999):
    print(f"{main.x[j] * NM:6.3f} {deep.gamma_l * abs(deep.psi[j])**2:.3e} "
          f"{deep.stable[j]:.6e} {deep.plain[j]:+.3e}")
print(f"largest relative spread of stable current {spread:.1e}")
print(f"largest relative error of plain current   {plain_error:.1e}")
print(f"eta = {eta_deep * HA:.0e} eV: first-bond current {absorbing.stable[0]:.3e}")
print(f"                last-bond current  {absorbing.stable[-1]:.3e}")
print("-- tunnelling current density")
print(f"near 0 K {j_cold:.2e} A/cm2; at {TEMP:.0f} K {j_hot:.2e} A/cm2")
print(f"thermal factor {j_hot / j_cold:.1f}")
print(f"electrons per cm2 and year at {TEMP:.0f} K: {j_hot * per_year:.2e}")
print("-- neglected effects")
print(f"image force: barrier top lowered by {lowering:.2f} eV")
print(f"  T = {t_image:.1e}, factor {t_image / t_main:.1e}")
print(f"  current at {TEMP:.0f} K {j_image:.1e} A/cm2")
print(f"  electrons per cm2 and year {j_image * per_year:.1e}")
print(f"barrier mass 0.4: T = {t_light:.2e}, factor {t_light / t_main:.1e}")
print(f"transverse coupling: current factor {sum_coupled / sum_plain:.2f}")
print(f"field 1 MV/cm: T = {t_use:.2e}")
print(f"trap at {trap_x:.1f} nm, {PHI - FIELD * trap_x:.1f} eV below band edge:")
print(f"  T into trap {leg_in:.1e}, T out of trap {leg_out:.1e}")
print("no test failed")
```

Output:

```
barrier height 4.0 eV, thickness 10.0 nm
field 5.0 MV/cm, bias 5.0 V
masses: barrier 0.5, lead 1.0 electron masses
lead Fermi energy 7.0 eV, temperature 378 K
optical permittivity 2.0, grid spacing 0.005 nm
grid hopping: barrier 3048.0, lead 1524.0 eV
gamma of injecting lead 206.45 eV
-- 1 nm barrier, grid 0.02 nm, same height and field
at Fermi level: T = 3.26246e-06, 1-R = 3.26246e-06
5 eV above it:  T = 0.677214, R = 0.322786
-- 10 nm barrier at the Fermi level
T recursive Green function  4.449715e-34
T wave matching on grid     4.449715e-34
T wave matching, continuum  4.435971e-34
relative difference, recursion vs grid 2.3e-12
grid 0.020 nm: relative error vs continuum +0.05065
grid 0.010 nm: relative error vs continuum +0.01245
grid 0.005 nm: relative error vs continuum +0.00310
error ratios 4.070, 4.017
x (nm), density/incident, stable current, plain current
 0.000 1.874e+00 4.449715e-34 -1.654e-15
 2.000 3.744e-12 4.449715e-34 -1.173e-26
 5.000 4.330e-26 4.449715e-34 +4.450e-34
 8.000 5.586e-33 4.449715e-34 +4.450e-34
 9.995 3.405e-34 4.449715e-34 +4.450e-34
largest relative spread of stable current 3.1e-13
largest relative error of plain current   5.6e+18
eta = 1e-06 eV: first-bond current 2.438e-07
                last-bond current  4.450e-34
-- tunnelling current density
near 0 K 5.33e-27 A/cm2; at 378 K 1.24e-25 A/cm2
thermal factor 23.3
electrons per cm2 and year at 378 K: 2.44e+01
-- neglected effects
image force: barrier top lowered by 0.62 eV
  T = 5.3e-32, factor 1.2e+02
  current at 378 K 6.9e-24 A/cm2
  electrons per cm2 and year 1.4e+03
barrier mass 0.4: T = 9.63e-31, factor 2.2e+03
transverse coupling: current factor 0.50
field 1 MV/cm: T = 6.06e-59
trap at 3.0 nm, 2.5 eV below band edge:
  T into trap 4.1e-17, T out of trap 4.3e-17
no test failed
```
